# Static enthalpy of hafnia polymorphs from the Murnaghan equation: verification in Python

```python
"""
Static enthalpy of a solid whose bulk modulus is linear in pressure (Murnaghan):
  H(P) = E0 + B0*V0/(b-1) * [(1 + b*P/B0)**(1-1/b) - 1],
with H -> E0 + P*V0 when B0 -> infinity.
E0, V0, B0: energy, volume, bulk modulus at P = 0; b: dB/dP (constant).
Energies in eV and volumes in cubic angstrom (A3) per HfO2 unit; P, B0 in GPa.
The hafnia parameters are round, rough typical values.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar, root

GPA = const.e / const.angstrom**3 / 1e9      # GPa in one eV/A3


def volume(P, E0, V0, B0, b):
    if b == 0:
        return V0 * np.exp(-P / B0)
    return V0 * np.exp(-np.log1p(b * P / B0) / b)


def enthalpy(P, E0, V0, B0, b):
    scale = B0 * V0 / GPA
    if b == 0:
        return E0 - scale * np.expm1(-P / B0)
    if b == 1:
        return E0 + scale * np.log1p(P / B0)
    return E0 + scale / (b - 1) * np.expm1((1 - 1 / b) * np.log1p(b * P / B0))


def energy(V, E0, V0, B0, b):
    return (E0 + B0 * V / (b * GPA) * ((V0 / V)**b / (b - 1) + 1)
            - B0 * V0 / ((b - 1) * GPA))


def energy_birch(V, E0, V0, B0, b):
    x = (V0 / V)**(2 / 3)
    return E0 + 9 * V0 * B0 / (16 * GPA) * ((x - 1)**3 * b
                                            + (x - 1)**2 * (6 - 4 * x))


def minimized_enthalpy(P, phase, energy_function):
    V0 = phase[1]
    found = minimize_scalar(lambda V: energy_function(V, *phase) + P * V / GPA,
                            bounds=(0.6 * V0, 1.1 * V0), method="bounded",
                            options={"xatol": 1e-9})
    return found.fun


def birch_enthalpy(P, *phase):
    return minimized_enthalpy(P, phase, energy_birch)


def crossing(first, second, H=enthalpy):
    return brentq(lambda P: H(P, *second) - H(P, *first), 0, 30, xtol=1e-11)


phases = {                       # E0 (eV), V0 (A3), B0 (GPa), b
    "P2_1/c": (0.000, 34.5, 190.0, 4.0),
    "Pbca": (0.030, 33.2, 210.0, 4.0),
    "Pca2_1": (0.070, 33.4, 210.0, 4.0),
    "P4_2/nmc": (0.150, 32.8, 200.0, 5.0),
    "Pnma": (0.260, 30.2, 250.0, 4.0),
}
mono, anti, polar = phases["P2_1/c"], phases["Pbca"], phases["Pca2_1"]
cotunnite = phases["Pnma"]

# Volume and enthalpy against direct integration of the defining equations
special = [(0.0, 34.0, 200.0, b) for b in (0.0, 0.5, 1.0)]
for phase in list(phases.values()) + special:
    E0, V0, B0, b = phase
    for end in (30.0, -15.0):
        path = solve_ivp(lambda P, y: [-y[0] / (B0 + b * P), y[0] / GPA],
                         (0, end), [V0, E0], rtol=1e-11, atol=1e-13)
        assert abs(path.y[0, -1] - volume(end, *phase)) < 1e-7
        assert abs(path.y[1, -1] - enthalpy(end, *phase)) < 1e-8

# Energy-volume curve against work done, then its Legendre transform
for phase in phases.values():
    V0 = phase[1]
    def pressure_at(V):
        return brentq(lambda P: volume(P, *phase) - V, -10, 60, xtol=1e-12)
    work = -quad(pressure_at, V0, 0.93 * V0, epsabs=1e-10)[0] / GPA
    assert abs(phase[0] + work - energy(0.93 * V0, *phase)) < 1e-8
    for P in (3.0, 10.0, 25.0):
        assert abs(minimized_enthalpy(P, phase, energy)
                   - enthalpy(P, *phase)) < 1e-9

# Expansion in x = P/B0, incompressible limit, and the error bound
x, s = sp.symbols("x s", positive=True)
reduced = ((1 + s * x)**(1 - 1 / s) - 1) / (s - 1)
for order, expected in ((1, sp.Integer(1)), (2, -sp.Rational(1, 2)),
                        (3, (1 + s) / 6)):
    coefficient = sp.diff(reduced, x, order).subs(x, 0) / sp.factorial(order)
    assert sp.simplify(coefficient - expected) == 0
for stiff in (1e5, 1e6):
    gap = 10 * 34.5 / GPA - enthalpy(10.0, 0.0, 34.5, stiff, 4.0)
    assert abs(gap * stiff * GPA / (50 * 34.5) - 1) < 1e-3
for phase in list(phases.values()) + special:
    for P in (1.0, 10.0, 30.0):
        gap = phase[0] + P * phase[1] / GPA - enthalpy(P, *phase)
        assert 0 < gap < P**2 * phase[1] / (2 * phase[2] * GPA)

# Crossings: uniqueness, common tangent, first compressibility correction
grid = np.linspace(0, 30, 3001)
results = {}
for name, phase in phases.items():
    if name == "P2_1/c":
        continue
    D = mono[1] - phase[1]
    C = mono[1] / mono[2] - phase[1] / phase[2]
    P0 = (phase[0] - mono[0]) * GPA / D
    Pt = crossing(mono, phase)
    difference = enthalpy(grid, *phase) - enthalpy(grid, *mono)
    assert np.sum(np.diff(np.sign(difference)) != 0) == 1

    def tangent_equations(v):
        h = 1e-4
        slope1 = (energy(v[0] + h, *mono) - energy(v[0] - h, *mono)) / (2 * h)
        slope2 = (energy(v[1] + h, *phase) - energy(v[1] - h, *phase)) / (2 * h)
        rise = energy(v[1], *phase) - energy(v[0], *mono)
        return [slope1 - slope2, rise - slope1 * (v[1] - v[0])]
    v1, v2 = root(tangent_equations, [volume(P0, *mono), volume(P0, *phase)]).x
    chord = -(energy(v2, *phase) - energy(v1, *mono)) / (v2 - v1) * GPA
    assert abs(chord - Pt) < 1e-3

    small = 1e-3                             # compressibilities scaled down
    stiff1 = (mono[0], mono[1], mono[2] / small, mono[3])
    stiff2 = (phase[0], phase[1], phase[2] / small, phase[3])
    slope = (crossing(stiff1, stiff2) - P0) / small
    assert abs(slope / (P0**2 * C / (2 * D)) - 1) < 0.01

    gap_volume = volume(Pt, *mono) - volume(Pt, *phase)
    moved = crossing(mono, (phase[0] + 1e-5,) + phase[1:])
    assert abs((moved - Pt) / (1e-5 * GPA / gap_volume) - 1) < 0.01
    results[name] = (P0, P0 + P0**2 * C / (2 * D), Pt, gap_volume)

# Sequence of lowest-enthalpy phases
names = list(phases)
table = np.array([enthalpy(grid, *phases[n]) for n in names])
lowest = table.argmin(axis=0)
P_first, P_second = crossing(mono, anti), crossing(anti, cotunnite)
expected = np.where(grid < P_first, names.index("P2_1/c"),
                    np.where(grid < P_second, names.index("Pbca"),
                             names.index("Pnma")))
assert np.array_equal(lowest, expected)
margin = table[names.index("Pca2_1")] - table.min(axis=0)
assert margin.min() > 0

# Birch-Murnaghan with equal B0 and b = 4 first departs at fourth order in P
P = 0.5
departure = birch_enthalpy(P, *mono) - enthalpy(P, *mono)
fourth = -(35 / 9) / 24 * mono[1] * P**4 / mono[2]**3 / GPA
assert abs(departure / fourth - 1) < 0.05
birch_shift = max(abs(crossing(mono, phases[n], birch_enthalpy) - results[n][2])
                  for n in results)

# Vibrations: nine oscillators per HfO2 unit, one mean quantum (rough)
quantum, softening = 0.045, 0.03
kB = const.k / const.e


def vibrational_free_energy(w, T):
    thermal = kB * T * np.log(-np.expm1(-w / (kB * T))) if T > 0 else 0.0
    return 9 * (w / 2 + thermal)


vibration = {}
for T in (0, 300, 900):
    vibration[T] = (vibrational_free_energy(quantum, T)
                    - vibrational_free_energy(quantum * (1 - softening), T))
    levels = quantum * (np.arange(600) + 0.5)
    weights = (np.exp(-(levels - levels[0]) / (kB * T)) if T > 0
               else (np.arange(600) == 0).astype(float))
    mean_energy = 9 * np.sum(levels * weights) / np.sum(weights)
    assert abs(vibration[T] / (softening * mean_energy) - 1) < 0.03

# Other neglected energies for the polar phase in a film (rough inputs)
cell = polar[1] * const.angstrom**3
surface_difference, grain = 0.3, 10e-9       # J/m2, m
polarization, field = 0.5, 2e8               # C/m2, V/m
stress, area_mismatch = 3.0, 0.02            # GPa, relative
surface = 6 * surface_difference / grain * cell / const.e
electric = polarization * field * cell / const.e
shape = stress * area_mismatch * polar[1] / GPA
P_film = 2 * stress / 3


def polar_gap(P):
    return enthalpy(P, *polar) - enthalpy(P, *mono)


def compression_part(P):
    return polar_gap(P) - (polar[0] - mono[0]) - P * (polar[1] - mono[1]) / GPA


softer_mono = (mono[0], mono[1], 0.9 * mono[2], mono[3])

print(f"1 eV/A3 = {GPA:.3f} GPa; all energies, volumes per HfO2")
print("Rough inputs: E0 (meV), V0 (A3), B0 (GPa), b")
for n, p in phases.items():
    print(f"  {n:9s} {1e3*p[0]:5.0f} {p[1]:6.1f} {p[2]:6.0f} {p[3]:4.1f}")
print("P2_1/c and Pca2_1 at 10 GPa, pieces of the formula:")
for n in ("P2_1/c", "Pca2_1"):
    E0, V0, B0, b = phases[n]
    u = 1 + b * 10 / B0
    print(f"  {n}: u=1+bP/B0 = {u:.6f}, u^(1-1/b) = {u**(1-1/b):.6f}")
    print(f"    B0*V0/(b-1) = {B0*V0/(b-1)/GPA:.4f} eV")
print("At 10 GPa: V (A3), P*V0 (eV), H-E0 (eV), H-E0-P*V0 (meV)")
for n, p in phases.items():
    w = enthalpy(10.0, *p) - p[0]
    lin = 10 * p[1] / GPA
    print(f"  {n:9s} {volume(10.0, *p):7.3f} {lin:7.4f} {w:7.4f}"
          f" {1e3*(w-lin):7.2f}")
bound = 1e3 * 100 * mono[1] / (2 * mono[2] * GPA)
print(f"Bound P^2*V0/(2*B0), P2_1/c at 10 GPa: {bound:.2f} meV")
print("H - H(P2_1/c) in meV at 5, 10, 15 GPa")
for n in results:
    d = [1e3 * (enthalpy(q, *phases[n]) - enthalpy(q, *mono))
         for q in (5.0, 10.0, 15.0)]
    print(f"  {n:9s} {d[0]:7.1f} {d[1]:7.1f} {d[2]:7.1f}")
print("Crossing with P2_1/c (GPa): incompressible, first-order, full;")
print("  then volume gap at the full crossing (A3)")
for n, r in results.items():
    print(f"  {n:9s} {r[0]:6.2f} {r[1]:6.2f} {r[2]:6.2f} {r[3]:6.3f}")
print(f"Lowest phase: P2_1/c to {P_first:.2f} GPa, Pbca to {P_second:.2f} GPa,")
print("  then Pnma (searched up to 30 GPa)")
print(f"Pca2_1 closest to lowest phase: {1e3*margin.min():.1f} meV"
      f" at {grid[margin.argmin()]:.2f} GPa")
print(f"Compressibility part of Pca2_1 - P2_1/c at {P_film:.0f} GPa:"
      f" {1e3*compression_part(P_film):.2f} meV")
print(f"  same at 10 GPa: {1e3*compression_part(10.0):.2f} meV")
print(f"Film, biaxial stress {stress:.0f} GPa: mean pressure {P_film:.0f} GPa")
print(f"  Pca2_1 - P2_1/c, compressive: {1e3*polar_gap(P_film):.1f} meV")
print(f"  Pca2_1 - P2_1/c, tensile: {1e3*polar_gap(-P_film):.1f} meV")
print(f"  shape work, {100*area_mismatch:.0f}% area misfit: {1e3*shape:.1f} meV")
print(f"Vibrations, {1e3*quantum:.0f} meV quantum, {100*softening:.0f}% softer:")
print("  " + ", ".join(f"{1e3*v:.1f} meV at {T} K" for T, v in vibration.items()))
print(f"Surface, {surface_difference} J/m2, {grain*1e9:.0f} nm grain:"
      f" {1e3*surface:.1f} meV")
print(f"Field, {polarization*100:.0f} uC/cm2, {field/1e8:.0f} MV/cm:"
      f" {1e3*electric:.1f} meV")
print(f"Birch-Murnaghan: largest crossing shift {birch_shift:.3f} GPa")
print(f"10 meV error moves Pca2_1 crossing by about"
      f" {0.010*GPA/results['Pca2_1'][3]:.2f} GPa")
print(f"P2_1/c B0 lower by 10%: Pca2_1 crossing at"
      f" {crossing(softer_mono, polar):.2f} GPa")
print(f"Formula ends for P2_1/c at P = {-mono[2]/mono[3]:.1f} GPa")
print("all tests passed")
```

Printed output:

```
1 eV/A3 = 160.218 GPa; all energies, volumes per HfO2
Rough inputs: E0 (meV), V0 (A3), B0 (GPa), b
  P2_1/c        0   34.5    190  4.0
  Pbca         30   33.2    210  4.0
  Pca2_1       70   33.4    210  4.0
  P4_2/nmc    150   32.8    200  5.0
  Pnma        260   30.2    250  4.0
P2_1/c and Pca2_1 at 10 GPa, pieces of the formula:
  P2_1/c: u=1+bP/B0 = 1.210526, u^(1-1/b) = 1.154066
    B0*V0/(b-1) = 13.6377 eV
  Pca2_1: u=1+bP/B0 = 1.190476, u^(1-1/b) = 1.139700
    B0*V0/(b-1) = 14.5926 eV
At 10 GPa: V (A3), P*V0 (eV), H-E0 (eV), H-E0-P*V0 (meV)
  P2_1/c     32.891  2.1533  2.1011  -52.21
  Pbca       31.784  2.0722  2.0264  -45.80
  Pca2_1     31.975  2.0847  2.0386  -46.07
  P4_2/nmc   31.368  2.0472  2.0005  -46.67
  Pnma       29.100  1.8849  1.8495  -35.39
Bound P^2*V0/(2*B0), P2_1/c at 10 GPa: 56.67 meV
H - H(P2_1/c) in meV at 5, 10, 15 GPa
  Pbca         -8.9   -44.7   -78.1
  Pca2_1       37.3     7.5   -20.0
  P4_2/nmc     98.3    49.4     3.3
  Pnma        130.3     8.4  -106.7
Crossing with P2_1/c (GPa): incompressible, first-order, full;
  then volume gap at the full crossing (A3)
  Pbca        3.70   3.82   3.82  1.217
  Pca2_1     10.20  11.26  11.32  0.896
  P4_2/nmc   14.14  15.17  15.37  1.430
  Pnma        9.69  10.35  10.36  3.776
Lowest phase: P2_1/c to 3.82 GPa, Pbca to 13.22 GPa,
  then Pnma (searched up to 30 GPa)
Pca2_1 closest to lowest phase: 44.7 meV at 3.83 GPa
Compressibility part of Pca2_1 - P2_1/c at 2 GPa: 0.27 meV
  same at 10 GPa: 6.14 meV
Film, biaxial stress 3 GPa: mean pressure 2 GPa
  Pca2_1 - P2_1/c, compressive: 56.5 meV
  Pca2_1 - P2_1/c, tensile: 84.0 meV
  shape work, 2% area misfit: 12.5 meV
Vibrations, 45 meV quantum, 3% softer:
  6.1 meV at 0 K, 8.7 meV at 300 K, 21.8 meV at 900 K
Surface, 0.3 J/m2, 10 nm grain: 37.5 meV
Field, 50 uC/cm2, 2 MV/cm: 20.8 meV
Birch-Murnaghan: largest crossing shift 0.003 GPa
10 meV error moves Pca2_1 crossing by about 1.79 GPa
P2_1/c B0 lower by 10%: Pca2_1 crossing at 12.84 GPa
Formula ends for P2_1/c at P = -47.5 GPa
all tests passed
```
